**Result**

In VV10 an electron density n(r) responds to an electric field of imaginary frequency iu with the polarizability per unit volume

n(r) / (ω0(r)² + u²),  ω0² = ω_g² + ω_p²/3,  ω_p² = 4πn.

Here ω_p is the local plasma frequency and ω_g a local gap frequency, modelled by ω_g² = C |∇n/n|⁴. For a uniform sphere with a gap the formula follows exactly from the Clausius-Mossotti relation. For any other density its pointwise use is an approximation that agrees with the local dielectric model of section 1 through second order in the local susceptibility, after averaging over orientations. That second order fixes the factor 1/3.

Hartree atomic units are used: ħ = m = e = 1, the potential of a charge q is q/r, and an electron has charge −1. Retardation is neglected.

**1. One bound electron**

Tie an electron to a point by a spring of frequency ω_g and apply a field E. The force of the field is −E, so

x″ = −ω_g² x − E.

For a time dependence exp(−iωt), x″ = −ω²x, and therefore x = −E/(ω_g² − ω²). The dipole moment is −x = E/(ω_g² − ω²). At ω = iu we have −ω² = u², and the polarizability of the electron is 1/(ω_g² + u²).

Now take n such electrons per unit volume. The model assumes that each is driven by the macroscopic total field E, which includes the smooth field of the induced charge. The polarization is then P = χE with

χ = n/(ω_g² + u²),
ε = 1 + 4πχ = 1 + ω_p²/(ω_g² + u²).

Limit: for ω_g = 0 this is the dielectric function of jellium without a gap, 1 + ω_p²/u².

The susceptibility χ relates P to the total field, while a polarizability relates the dipole to the external field. The two fields differ by the field of the induced charge, which depends on the shape of the body.

**2. A uniform sphere**

Put this medium in a sphere of radius R, in vacuum, in an external field E0 along z. Laplace's equation with the angular dependence cos θ has the solutions r and 1/r². Regularity at the centre and the given field far away leave

φ_in = −A r cos θ,
φ_out = −E0 r cos θ + α E0 cos θ / r².

The last term is the potential of a dipole αE0, so α is the polarizability sought. Write a = α/R³. Continuity of φ at r = R gives

A = E0 (1 − a).

Continuity of the normal component of −ε∇φ gives

εA = E0 (1 + 2a).

Eliminating A, ε(1 − a) = 1 + 2a, hence

a = (ε − 1)/(ε + 2),  α = R³ (ε − 1)/(ε + 2),  A = 3E0/(ε + 2).

This is the Clausius-Mossotti form. Insert ε, with D = ω_g² + u²:

(ε − 1)/(ε + 2) = (ω_p²/D) / (3 + ω_p²/D)
= ω_p² / (3D + ω_p²)
= (ω_p²/3) / (D + ω_p²/3).

The prefactor counts electrons, because R³ω_p²/3 = (4πR³/3) n = N. Therefore

α(iu) = N / (ω_g² + ω_p²/3 + u²).

Division by the volume gives n/(ω0² + u²).

Limits:
- For u much larger than ω0, α → N/u², the response of N free electrons.
- For small n at fixed ω_g, α → N/(ω_g² + u²), the response of independent bound electrons.
- For ω_g = u = 0, α = N/(ω_p²/3) = R³, the value for a metal sphere. The static χ diverges here, but the polarizability of the sphere stays finite.

Example: N = 20 electrons with r_s = 4 bohr and ω_g = 0.1 hartree. The radius is 10.86 bohr, R³ = 1280 bohr³, and ω_p/√3 = 0.125 hartree. Then

ω0² = 0.1² + 0.125² = 0.025625 hartree²,
ω0 = 0.160 hartree = 4.36 eV,
α(0) = 20/0.025625 = 780.5 bohr³.

The dielectric route gives the same: ε = 5.6875, and 1280 × 4.6875/7.6875 = 780.5 bohr³. A numerical solution of the electrostatic equation on a grid, which does not use the Clausius-Mossotti formula, also gives 780.5 bohr³. At u = 0.1 hartree the formula gives 20/0.035625 = 561.4 bohr³, again in agreement with the grid.

**3. Where the third comes from**

From A = 3E0/(ε + 2) and 4πP = (ε − 1)A,

E0 = A(ε + 2)/3 = A + (ε − 1)A/3 = A + 4πP/3.

The field inside is thus E0 − 4πP/3. The induced surface charge opposes the external field, and the third is its geometrical factor.

To see how it depends on shape, take an ellipsoid with semi-axes a_i and define

ψ(r) = ∫ d³r′ / |r − r′|

over its volume. A dipole p at r′ has the potential −p·∇(1/|r − r′|), so a uniform P produces the field E_i = Σ_j P_j ∂_i∂_jψ. For an interior point r, write r′ = r + tŝ with a unit vector ŝ. The volume element t² dt dΩ cancels the inverse square in ∇ψ:

∇ψ = ∫ d³r′ (r′ − r)/|r′ − r|³ = ∫ dΩ ŝ ℓ(ŝ),

where ℓ is the distance from r to the surface along ŝ. The surface condition Σ(x_i + ℓs_i)²/a_i² = 1 is a quadratic equation for ℓ, with positive root

ℓ = [−b + √(b² + qc)]/q,
q = Σ s_i²/a_i²,  b = Σ x_i s_i/a_i²,  c = 1 − Σ x_i²/a_i².

The square-root term is even in ŝ; multiplied by ŝ it integrates to zero. In the remaining term the products s_i s_j with i ≠ j vanish by reflection, so

∂_iψ = −4πL_i x_i,
4πL_i = ∫ dΩ (s_i²/a_i²)/q.

The field of a uniform polarization is therefore uniform inside, E_i = −4πL_iP_i. Summing over i makes the integrand equal to one, so L_1 + L_2 + L_3 = 1. For a sphere the three are equal, and each is 1/3.

For a field along axis i, P = χ(E0 − 4πL_iP), which gives

P = χE0/(1 + 4πL_iχ) = nE0/(ω_g² + L_iω_p² + u²).

The factor 1/3 thus belongs to the sphere. A spheroid with axis ratio 2 has L = 0.174 along its long axis and 0.413 along each short one. In the limit of a flat disc, a_z → 0, the integral gives L_z → 1 and the other two vanish. A scalar ω0 with 1/3 misses this anisotropy. The mean of the three L_i is still 1/3, which section 5 extends to nonuniform densities.

**4. The same frequency from quantum mechanics**

The function ψ also describes the positive background of a jellium sphere. Its potential is nψ and its field −n∇ψ = (4πn/3) r, so an electron inside feels the force −(ω_p²/3) r. Let N electrons move in this background, each also tied to a site a_i by the spring ω_g, and let them repel each other through any pair potential w:

H = Σ_i [p_i²/2 + ½ω_g²|x_i − a_i|² + ½(ω_p²/3)|x_i|²] + Σ_{i<j} w(x_i − x_j) + E(t)·Σ_i x_i.

With ω_g ≠ 0 the electrons are labelled by their sites. For X = Σx_i the Heisenberg equations give X′ = Σp_i. In Σp_i′ the pair forces cancel, since ∇_i w = −∇_j w. What remains is

X″ = −(ω_g² + ω_p²/3) X + ω_g² Σ_i a_i − N E.

The constant shifts the equilibrium only. The dipole is −X, and its induced part δd obeys δd″ = −ω0² δd + N E. At ω = iu this is

δd = N E/(ω0² + u²),

the result of section 2. The derivation treats the repulsion without approximation, but it assumes that the background force is linear wherever the electrons go. In a real jellium sphere the density spills over the edge, where the force is no longer linear, and the result becomes approximate.

Test: two electrons on a line, with the frequencies of the example above, sites at ±2 bohr and a softened Coulomb repulsion. Diagonalization of the interacting Hamiltonian gives α(0) = 78.05 bohr³, equal to 2/0.025625. The mean repulsion energy is 0.227 hartree, larger than ω0 itself, so the agreement is not due to a weak interaction.

**5. A nonuniform density**

Let χ(r) = n(r)/(ω_g(r)² + u²) now vary in space. The polarization obeys

P = χ(E0 + E_P),  (E_P)_i = Σ_j ∂_i∂_j ∫ d³r′ P_j(r′)/|r − r′|.

Solve this by iteration in powers of χ, an expansion suited to large u or low density. First order is P = χE0 and contributes ∫χ to the polarizability. Its induced field is Σ_j M_ij E0_j, with

M_ij = ∂_i∂_jψ_χ,  ψ_χ(r) = ∫ d³r′ χ(r′)/|r − r′|.

The second-order polarizability tensor is ∫χM_ij. Its average over orientations is one third of its trace, and Poisson's equation gives Σ_i M_ii = ∇²ψ_χ = −4πχ. Hence

α_av = ∫χ − (4π/3) ∫χ² + O(χ³).

Compare a local formula with an unknown constant factor L:

n/(ω_g² + Lω_p² + u²) = χ/(1 + 4πLχ) = χ − 4πLχ² + (4πL)²χ³ − …

Agreement at second order, for a density of any shape, requires L = 1/3. Within the local dielectric model this fixes the sphere's factor for any shape where 4πχ is small, that is at large u or in regions of low density. Inside an atom at small u it is not small (for static hydrogen, section 7, 4πχ = ω_p²/ω_g² = 4/0.1488 ≈ 27 at the nucleus), and this argument does not control the error there.

The third order shows what is lost. The kernel ∂_i∂_j(1/|r − r′|) is symmetric under exchange of its two ends, so the exact third-order average can be written (1/3)∫χ Tr M². Split M into its trace part and a traceless part Q:

M = −(4πχ/3) 1 + Q,
Tr M² = 3(4πχ/3)² + Tr Q².

The first term reproduces the local formula. The remainder,

(1/3) ∫ χ Tr Q² ≥ 0,

is missing from it. Q contains the field that one region exerts on another beyond the sphere's −4πP/3. For a uniform sphere Q = 0 inside, and the local formula is exact. Otherwise, to leading order, it cannot overestimate the orientation-averaged polarizability.

Test: a sphere of radius 10 bohr whose core, of radius 5 bohr, has r_s = 3 bohr and whose shell has r_s = 5 bohr, with ω_g = 0.1 hartree. Since N = (radius/r_s)³ and ω_p²/3 = 1/r_s³ for a uniform sphere, the core holds 125/27 = 4.63 electrons and the shell (1000 − 125)/125 = 7. The static local formula gives

4.63/(0.01 + 1/27) + 7/(0.01 + 1/125) = 98.4 + 388.9 = 487.3 bohr³.

The electrostatic solution gives 501.9 bohr³, so the local value is 2.9% below it. When ω_g² + u² is doubled at large values, the difference falls with a fitted power of 2.91, close to the expected third order; higher orders still contribute.

**6. The gap**

Uniform jellium has no gap, so ω_g must come from the variation of the density. If it may depend on the density only through the inverse length |∇n/n|, the one frequency that can be formed with ħ and m is proportional to (ħ/m)|∇n/n|². In atomic units

ω_g² = C |∇n/n|⁴.

This is a model assumption with a dimensionless parameter C, fitted in VV10 to the value 0.0093. Where ∇n = 0 it returns ω0 = ω_p/√3, the gapless sphere.

The density tail of an atom or molecule gives the form its physical meaning. Far out, the radial amplitude f(r) for removing the most weakly bound electron obeys −½f″ = −I f up to terms that vanish with distance, where I is the ionization energy. The decaying solution is exp(−√(2I) r) apart from a power of r, and the density goes as its square. Therefore

|∇n/n| → 2√(2I),
ω_g → √C · 4 · 2I = 8√C I = 0.77 I.

In the tail ω_p vanishes and ω0 → ω_g, so the outer density responds at a frequency set by the ionization energy. The hydrogen 2s state confirms the slope: I = 0.125 hartree gives 2√0.25 = 1 bohr⁻¹, the limit found from its density.

**7. Hydrogen atom**

The exact ground-state density n = exp(−2r)/π has |∇n/n| = 2 everywhere. Thus ω_g² = 16 × 0.0093 = 0.1488 hartree², ω_g = 0.386 hartree, and ω_p²/3 = (4/3) exp(−2r). With D = ω_g² + u²,

α(iu) = ∫₀^∞ dr 4r² exp(−2r) / [D + (4/3) exp(−2r)].

Multiply numerator and denominator by (3/4) exp(2r), and set x = 2r and z = 4/(3D):

α(iu) = ∫₀^∞ dr 3r² / [1 + (3D/4) exp(2r)] = (3/8) ∫₀^∞ dx x² / [1 + exp(x)/z].

For z < 1 the fraction expands as Σ_k (−1)^(k+1) z^k exp(−kx), with k = 1, 2, …, and ∫x² exp(−kx) dx = 2/k³. The sum is −2 Li₃(−z), where Li₃(y) = Σ y^k/k³, so

α(iu) = −(3/4) Li₃(−4/[3(ω_g² + u²)]).

Analytic continuation extends this to larger z; the static case has z = 4/(3 × 0.1488) = 8.96. The result is α(0) = 4.11 bohr³ = 0.608 Å³. The Schrödinger equation gives 4.50 bohr³, so the model is 8.8% too low relative to it.

With C held fixed, replacing 1/3 by 0 gives 1/0.1488 = 6.72 bohr³, and replacing it by 1 gives 2.85 bohr³. The term matters, but this comparison does not prove its factor, because C was fitted with 1/3 in place. Moreover, a single electron has no other electrons to screen it, so in hydrogen the ω_p² term is part of an effective model and not a real induced field.

The same polarizability fixes the dispersion energy −C6/R⁶ of two distant systems A and B. The dipole interaction (d_A·d_B − 3d_Az d_Bz)/R³ has the squared weights 1 + 1 + 4 = 6 for isotropic systems. Second-order perturbation theory then gives

C6 = 6 Σ_ab d_a² d_b²/(ω_a + ω_b),

where ω_a is an excitation energy of A and d_a² its squared dipole matrix element along one axis; b labels the same for B. Partial fractions give

∫₀^∞ du / [(a² + u²)(b² + u²)] = [π/(2a) − π/(2b)]/(b² − a²) = π/[2ab(a + b)].

With α(iu) = Σ_a 2ω_a d_a²/(ω_a² + u²), the sum becomes C6 = (3/π) ∫₀^∞ du α_A(iu) α_B(iu). Inserting the local polarizabilities and using the same integral again,

C6 = (3/2) ∫∫ d³r d³r′ n n′ / [ω0 ω0′ (ω0 + ω0′)],

with r in A and r′ in B. This is the long-range limit of the VV10 kernel. For two hydrogen atoms both the frequency integral and the double space integral give 5.94 hartree bohr⁶. The Schrödinger value is 6.50 hartree bohr⁶, and the model is 8.6% below it. The numerical check accompanying this text evaluates both routes independently.

Computed values

The listing of the program is left out; the values it computed are these.

```
MODEL SPHERE
electrons N = 20, r_s = 4.0 bohr, gap wg = 0.100 hartree
radius = 10.8577 bohr, density = 0.003730 bohr^-3
plasma frequency wp = 0.21651 hartree
wp/sqrt(3) = 0.12500 hartree
w0 = 0.16008 hartree = 4.356 eV
gapless static alpha N/(wp^2/3) = 1280.000 bohr^3
radius cubed = 1280.000 bohr^3
u = 0.0 hartree: eps = 5.6875, alpha grid = 780.488, formula = 780.488 bohr^3
u = 0.1 hartree: eps = 3.3438, alpha grid = 561.403, formula = 561.404 bohr^3
u = 0.3 hartree: eps = 1.4688, alpha grid = 172.973, formula = 172.973 bohr^3
DEPOLARIZATION FACTORS (dimensionless)
sphere, off-centre point: 0.333333
spheroid with axis ratio 2: long axis 0.173564, short axes 0.413218
sum over the spheroid axes: 1.000000
TWO REPELLING ELECTRONS ON A LINE
sites at +-2.0 bohr, softening = 2.0 bohr
mean repulsion energy = 0.2270 hartree
u = 0.0 hartree: alpha diagonalized = 78.0488, formula = 78.0488 bohr^3
u = 0.1 hartree: alpha diagonalized = 56.1404, formula = 56.1404 bohr^3
u = 0.3 hartree: alpha diagonalized = 17.2973, formula = 17.2973 bohr^3
TWO-LAYER SPHERE
radius 10.0 bohr, core radius 5.0 bohr, r_s core 3.0 bohr, r_s shell 5.0 bohr
static alpha at wg = 0.1 hartree: exact = 501.93, local formula = 487.31 bohr^3
error of local formula = -2.91 percent
order of the error in 1/(wg^2+u^2) = 2.908
DENSITY TAIL
hydrogen 2s: I = 0.1250 hartree, tail slope = 1.0000 bohr^-1
HYDROGEN ATOM
VV10 parameter C = 0.0093 (dimensionless)
gap wg = 0.38575 hartree, wg/I = 0.7715
wp^2/3 at the nucleus = 1.3333 hartree^2, wg^2 = 0.14880 hartree^2
VV10 static alpha = 4.1059 bohr^3 = 0.6084 angstrom^3
Schroedinger static alpha = 4.5000 bohr^3
VV10 error in alpha = -8.76 percent
alpha with 1/3 replaced by 0 = 6.7204 bohr^3
alpha with 1/3 replaced by 1 = 2.8486 bohr^3
VV10 C6 by frequency integral = 5.9423 hartree bohr^6
VV10 C6 by double space integral = 5.9423 hartree bohr^6
Schroedinger C6 = 6.4990 hartree bohr^6
VV10 error in C6 = -8.57 percent
all assertions hold
```
